# Wigner 3j symbols as rotational scalars: permutation and m-reversal phases

## Three spins 1

Take three angular momenta with $j=1$, each with basis states $|1\rangle,|0\rangle,|-1\rangle$ labelled by $m$. Form the totally antisymmetric combination of the three states over the three slots:

$$
\Phi=\frac{1}{\sqrt6}\sum_{P}\mathrm{sgn}(P)\,|P(1)\rangle|P(0)\rangle|P(-1)\rangle ,
$$

where $P$ runs over the six rearrangements of $(1,0,-1)$. If the same $3\times3$ matrix $D$ acts in all three slots, this combination is multiplied by $\det D$. For a rotation $D=e^{-i\theta\,\mathbf n\cdot\mathbf J}$ the determinant is $e^{-i\theta\,\mathrm{tr}(\mathbf n\cdot\mathbf J)}=1$, because angular momentum matrices are traceless. So $\Phi$ is unchanged by every rotation: it is a scalar.

Its symmetries can be read off. Exchanging two slots changes the sign. Replacing every $m$ by $-m$ exchanges the labels $1$ and $-1$, which also changes the sign. Both signs equal $(-1)^{1+1+1}$.

For $(1,1,0)$, where the third slot has one state and can be dropped, the scalar is

$$
\frac{1}{\sqrt3}\big(|1\rangle|{-1}\rangle-|0\rangle|0\rangle+|{-1}\rangle|1\rangle\big).
$$

It is even under exchange of the two spins and even under $m\to-m$, in agreement with $(-1)^{1+1+0}=+1$. The amplitudes of such scalars, once their overall sign is fixed by a convention given below, are the 3j symbols, and the two signs are instances of a general rule.

## The scalar and its uniqueness

Units have $\hbar=1$, and the ladder operators have the standard positive matrix elements

$$
J_\pm|jm\rangle=\sqrt{(j\mp m)(j\pm m+1)}\,|j,m\pm1\rangle. \tag{1}
$$

A scalar in $j_1\otimes j_2\otimes j_3$ is a vector

$$
\Phi=\sum_{m_1m_2m_3}W(j_1j_2j_3;m_1m_2m_3)\,|j_1m_1\rangle|j_2m_2\rangle|j_3m_3\rangle
$$

that all rotations leave unchanged. Equivalently, the total $J_z$, $J_+$ and $J_-$ annihilate it. The condition $J_z\Phi=0$ requires $m_1+m_2+m_3=0$. Since each $j_i-m_i$ is an integer,

$$
J=j_1+j_2+j_3
$$

must be an integer. Define also $k_i=J-2j_i$, so that $k_3=j_1+j_2-j_3$ and so on. The triangle condition is $k_1,k_2,k_3\ge0$, and

$$
k_1+k_2+k_3=3J-2J=J. \tag{2}
$$

To count the scalars, write $\Phi=\sum_{m_3}A_{m_3}|j_3m_3\rangle$, with $A_{m_3}$ in $j_1\otimes j_2$, and let $\mathbf K=\mathbf J_1+\mathbf J_2$. The parts of $J_+\Phi=0$ and $J_-\Phi=0$ that multiply $|j_3m_3\rangle$ are

$$
K_+A_{m_3}+\sqrt{(j_3+m_3)(j_3-m_3+1)}\,A_{m_3-1}=0, \tag{3}
$$

$$
K_-A_{m_3}+\sqrt{(j_3-m_3)(j_3+m_3+1)}\,A_{m_3+1}=0. \tag{4}
$$

Equation (4) determines every $A_{m_3}$ once $A_{-j_3}$ is known. At $m_3=-j_3$, equation (3) gives $K_+A_{-j_3}=0$. Since the total $m$ is zero,

$$
A_{-j_3}=\sum_{m_1}a_{m_1}|j_1m_1\rangle|j_2,j_3-m_1\rangle .
$$

In $K_+A_{-j_3}$ the state $|j_1,m_1+1\rangle|j_2,j_3-m_1\rangle$ arises from $a_{m_1}$ by raising the first factor and from $a_{m_1+1}$ by raising the second. Its coefficient must vanish:

$$
\sqrt{(j_1-m_1)(j_1+m_1+1)}\,a_{m_1}+\sqrt{(j_2-j_3+m_1+1)(j_2+j_3-m_1)}\,a_{m_1+1}=0. \tag{5}
$$

When the triangle condition holds, $m_1$ runs from $j_3-j_2$ to $j_1$, which is $k_3$ steps. Both roots are positive at each step, and there are no further equations at the ends. The solution is therefore unique up to a factor, none of its $a_{m_1}$ vanishes, and neighbouring ones have opposite signs.

When the triangle condition fails, there is no scalar:

- If $k_3<0$, there are no states with $m_1+m_2=j_3$.
- If $k_1<0$, the top state has $m_1=j_2+j_3<j_1$ and $m_2=-j_2$. Raising its first factor gives a state that nothing else can cancel, so its coefficient is zero. Equation (5) then carries the zero down to all the others.
- If $k_2<0$, the same happens from the bottom state $m_1=-j_1$, whose second factor can still be raised.

It remains to show that a solution of (5) does produce a scalar. A normalized vector with $K_+=0$ and $K_z=j_3$ has $\mathbf K^2=j_3(j_3+1)$. Repeated lowering gives normalized states $|j_3M\rangle_{12}$ obeying (1), and the sequence ends at $M=-j_3$ because the squared norm after lowering, $j_3(j_3+1)-M(M-1)$, vanishes there. Set

$$
A_{m_3}=(-1)^{j_3+m_3}\,a\,|j_3,-m_3\rangle_{12}. \tag{6}
$$

With $M=-m_3$ in (1), the square roots produced by $K_\pm$ are those in (3) and (4). The alternating sign makes the two terms cancel, so both equations hold.

All coefficients can be taken real. Normalizing $\Phi$ then leaves one overall sign. It is fixed by the rule

$$
\mathrm{sgn}\,W(j_1j_2j_3;\,j_1,\,j_3-j_1,\,-j_3)=(-1)^{j_1-j_2+j_3}=(-1)^{k_2}. \tag{7}
$$

This component is $a_{m_1=j_1}$, which is not zero. The numbers $W$ so defined are the 3j symbols, usually written

$$
W(j_1j_2j_3;m_1m_2m_3)=\begin{pmatrix}j_1&j_2&j_3\\m_1&m_2&m_3\end{pmatrix}.
$$

Equation (6) connects them with Clebsch–Gordan coefficients. Normalization gives $a^2(2j_3+1)=1$. With the usual choice $\langle j_1j_1j_2,j_3-j_1|j_3j_3\rangle>0$, rule (7) gives $a$ the sign $(-1)^{j_1-j_2+j_3}$. The total exponent is $j_1-j_2+2j_3+m_3$. Subtracting the even integer $2(j_3+m_3)$ leaves

$$
W(j_1j_2j_3;m_1m_2m_3)=\frac{(-1)^{j_1-j_2-m_3}}{\sqrt{2j_3+1}}\,\langle j_1m_1j_2m_2|j_3,-m_3\rangle. \tag{8}
$$

The statement to be derived, for triples that satisfy the triangle condition, is this. Reversing all $m$ multiplies $W$ by $(-1)^J$. An odd permutation of the columns multiplies it by $(-1)^J$, and an even one leaves it unchanged. A permuted symbol is the one that rule (7) defines for the product taken in the new order. Permuting means relabelling tensor slots; no particle statistics enter.

## First derivation: ladder operators

**Reversal of all $m$.** Let $U=e^{-i\pi J_y}$, a half-turn about $y$. It reverses $J_x$ and $J_z$ and preserves $J_y$, so $J_\pm=J_x\pm iJ_y$ obeys

$$
UJ_-U^{-1}=-J_x-iJ_y=-J_+ .
$$

For spin $1/2$, $U=-i\sigma_y$, which sends up to down and down to minus up. The state $|jj\rangle$ can be built as a product of $2j$ spins up. Lowering it with positive coefficients ends at all spins down, which is $|j,-j\rangle$. Hence $U|jj\rangle=|j,-j\rangle$.

The state $|jm\rangle$ follows from $|jj\rangle$ by $j-m$ lowerings. Under $U$ each lowering becomes minus a raising, acting on a state that started from $|j,-j\rangle$. The positive factors agree, because by (1) lowering from $m$ and raising from $-m$ have the same matrix element. Therefore

$$
U|jm\rangle=(-1)^{j-m}|j,-m\rangle. \tag{9}
$$

A rotation acts in all three slots at once and leaves $\Phi$ unchanged:

$$
\Phi=U\Phi=\sum W(j_1j_2j_3;m_1m_2m_3)\,(-1)^{J-m_1-m_2-m_3}\,|j_1,-m_1\rangle|j_2,-m_2\rangle|j_3,-m_3\rangle .
$$

The sum of the $m$'s is zero. Comparing the coefficients of $|j_1,-m_1\rangle|j_2,-m_2\rangle|j_3,-m_3\rangle$ on the two sides gives

$$
W(j_1j_2j_3;-m_1,-m_2,-m_3)=(-1)^J\,W(j_1j_2j_3;m_1m_2m_3). \tag{10}
$$

Multiplying $\Phi$ by $-1$ changes both sides alike, so rule (7) plays no part in (10).

**Exchange of columns 1 and 2.** Rearranging the slots of $\Phi$ gives a normalized real scalar of $j_2\otimes j_1\otimes j_3$. By uniqueness,

$$
W(j_2j_1j_3;m_2m_1m_3)=\sigma_{12}\,W(j_1j_2j_3;m_1m_2m_3),\qquad \sigma_{12}=\pm1 ,
$$

and one non-zero component suffices to find $\sigma_{12}$. Take the component that rule (7) uses for the new order: $m_2=j_2$, $m_1=j_3-j_2$, $m_3=-j_3$. On the left its sign is $(-1)^{j_2-j_1+j_3}=(-1)^{k_1}$. On the right it is $a_{m_1}$ at the lower end of recursion (5). The upper end has sign $(-1)^{k_2}$, and each of the $k_3$ steps between them changes the sign, so the lower end has sign $(-1)^{k_2+k_3}$. With (2),

$$
\sigma_{12}=(-1)^{k_1+k_2+k_3}=(-1)^J. \tag{11}
$$

**Exchange of columns 1 and 3.** For the order $(j_3,j_2,j_1)$, rule (7) refers to $m_3=j_3$, $m_2=j_1-j_3$, $m_1=-j_1$ and assigns the sign $(-1)^{j_3-j_2+j_1}=(-1)^{k_2}$. In the original symbol this component is the $m$-reversed reference component, whose sign by (10) is $(-1)^J(-1)^{k_2}$. The ratio is $\sigma_{13}=(-1)^J$.

Every permutation of three columns is a sequence of these two exchanges. For example, exchanging columns 2 and 3 is 12, then 13, then 12. Each exchange contributes $(-1)^J$, with the same $J$ throughout. An even permutation therefore gives $+1$ and an odd one $(-1)^J$.

## Second derivation: spinor brackets

Represent each angular momentum by homogeneous polynomials of degree $2j$ in two variables $\xi,\eta$:

$$
|jm\rangle=\frac{\xi^{j+m}\eta^{j-m}}{\sqrt{(j+m)!\,(j-m)!}},\qquad
J_+=\xi\partial_\eta,\quad J_-=\eta\partial_\xi,\quad J_z=\tfrac12(\xi\partial_\xi-\eta\partial_\eta). \tag{12}
$$

These monomials are declared orthonormal. The operator $J_+$ brings down a factor $j-m$ and produces $\xi^{j+m+1}\eta^{j-m-1}$. Restoring the normalization of $|j,m+1\rangle$ gives

$$
(j-m)\sqrt{\frac{(j+m+1)!\,(j-m-1)!}{(j+m)!\,(j-m)!}}=\sqrt{(j-m)(j+m+1)},
$$

as in (1). Exchanging $\xi$ and $\eta$ gives the result for $J_-$.

With one pair $(\xi_a,\eta_a)$ for each slot, define the bracket

$$
[ab]=\xi_a\eta_b-\eta_a\xi_b=-[ba].
$$

The total operators annihilate it:

$$
\begin{aligned}
J_+[ab]&=-\xi_a\xi_b+\xi_b\xi_a=0,\\
J_-[ab]&=\eta_a\eta_b-\eta_b\eta_a=0,\\
J_z[ab]&=\left(\tfrac12-\tfrac12\right)\xi_a\eta_b-\left(-\tfrac12+\tfrac12\right)\eta_a\xi_b=0.
\end{aligned}
$$

All three operators are first-order derivatives and obey the product rule, so they also annihilate any product of brackets, in particular

$$
F_{j_1j_2j_3}(1,2,3)=[12]^{k_3}\,[23]^{k_1}\,[31]^{k_2}. \tag{13}
$$

The degree of $F$ in slot 1 is $k_3+k_2=2J-2j_3-2j_2=2j_1$, and the other slots work the same way. So $F$ lies in $j_1\otimes j_2\otimes j_3$. It is not zero, since a product of non-zero polynomials is not zero. By uniqueness, $F/\|F\|$ has the coefficients $\pm W$.

The sign follows from the reference component. The state $m_1=j_1$ has no $\eta_1$, and $m_3=-j_3$ has no $\xi_3$. These restrictions select one term from each bracket: $\xi_1\eta_2$ from $[12]$, $\xi_2\eta_3$ from $[23]$, and $-\eta_3\xi_1$ from $[31]=\xi_3\eta_1-\eta_3\xi_1$. Their product is

$$
(-1)^{k_2}\,\xi_1^{2j_1}\,\xi_2^{k_1}\eta_2^{k_3}\,\eta_3^{2j_3}.
$$

Here $m_2=(k_1-k_3)/2=j_3-j_1$, as required, and the sign is that of (7). Thus $W$ is the coefficient array of $F/\|F\|$, sign included.

**Permutations.** For the cyclic order $(2,3,1)$, definition (13) gives

$$
F_{j_2j_3j_1}(2,3,1)=[23]^{k_1}[31]^{k_2}[12]^{k_3}=F_{j_1j_2j_3}(1,2,3).
$$

For the exchange of 1 and 2 it gives

$$
F_{j_2j_1j_3}(2,1,3)=[21]^{k_3}[13]^{k_2}[32]^{k_1}=(-1)^{k_1+k_2+k_3}F_{j_1j_2j_3}(1,2,3)=(-1)^JF_{j_1j_2j_3}(1,2,3).
$$

Relabelling slots does not change the norm, so these are the phases of $W$. The other two exchanges are this one combined with cyclic permutations.

**Reversal of all $m$.** Interchanging $\xi$ and $\eta$ in every slot turns $|jm\rangle$ into $|j,-m\rangle$ and each $[ab]$ into $-[ab]$. The $J$ brackets in $F$ together give $(-1)^J$, which is (10).

## Two worked cases

For $(\tfrac32,1,\tfrac12)$, $J=3$ and $(k_1,k_2,k_3)=(0,1,2)$. Then

$$
\begin{aligned}
F=[12]^2[31]={}&-\xi_1^3\eta_2^2\eta_3+2\xi_1^2\eta_1\xi_2\eta_2\eta_3+\xi_1^2\eta_1\eta_2^2\xi_3\\
&-\xi_1\eta_1^2\xi_2^2\eta_3-2\xi_1\eta_1^2\xi_2\eta_2\xi_3+\eta_1^3\xi_2^2\xi_3 .
\end{aligned}
$$

Each coefficient is multiplied by $\sqrt{(j+m)!(j-m)!}$ for every slot. The first term has amplitude $-\sqrt{3!\,2!\,1!}=-3.464$, the second $2\sqrt2=2.828$ and the third $\sqrt2\sqrt2=2$. The squared norm is $2(12+8+4)=48$, and division by $\sqrt{48}$ gives:

| $m_1,m_2,m_3$ | $W$ | columns 1, 2 exchanged | all $m$ reversed |
|---|---|---|---|
| $\tfrac32,-1,-\tfrac12$ | $-0.5000$ | $+0.5000$ | $+0.5000$ |
| $\tfrac12,0,-\tfrac12$ | $+0.4082$ | $-0.4082$ | $-0.4082$ |
| $\tfrac12,-1,\tfrac12$ | $+0.2887$ | $-0.2887$ | $-0.2887$ |

The other three components are the reversed ones. Both operations change the sign, as they must for $J=3$.

The second case is a model triangle of three spins 1 with $A=0.010$ eV:

$$
H=A(\mathbf S_1\!\cdot\!\mathbf S_2+\mathbf S_2\!\cdot\!\mathbf S_3+\mathbf S_3\!\cdot\!\mathbf S_1)=\frac A2\big[S(S+1)-6\big].
$$

The second form follows from squaring $\mathbf S=\mathbf S_1+\mathbf S_2+\mathbf S_3$, with $\mathbf S_i^2=2$. For $A>0$ the energy rises with $S$, so the unique scalar is the ground state. Its energy is $-3A=-0.030$ eV, or $-1.10\times10^{-3}$ hartree. The levels with $S=1$ lie at $-2A$, a gap of $0.010$ eV. Two spins 1 couple to 0, 1 or 2, and each of these gives $S=1$ once with the third spin, so there are $3\times3=9$ such states.

The ground-state amplitudes are the symbols for $(1,1,1)$, from $F=[12][23][31]$. Six of them have magnitude $2/\sqrt{24}=0.408$, and the one with all $m=0$ vanishes. This is minus the antisymmetric state $\Phi$ of the opening, whose amplitude on $|1\rangle|0\rangle|{-1}\rangle$ is $+1/\sqrt6$; here $W(111;1,0,-1)=-0.408$ by rule (7). Diagonalizing $H$ confirms the energies, the state and its sign change under exchange of any two spins. The numerical check also tests both phase rules for all triples with $j_i\le2$.

## What each derivation assumes

Both derivations need the uniqueness of the scalar, but at different points. The ladder derivation uses it to reduce a column exchange to the comparison of one component. In the spinor derivation the phases are identities of the polynomial $F$ and hold without it; uniqueness enters when $F/\|F\|$ is identified with the 3j symbol.

They also treat the sign convention differently. The ladder derivation takes rule (7) as given and follows the sign from one end of a recursion to the other. The spinor derivation takes the cyclic arrangement of brackets in (13) as its starting point, and rule (7) comes out as a property of it. The price is an explicit model of the states, equation (12). The ladder derivation needs such a model only for the value of $U|jj\rangle$.

The ladder derivation shows more directly which phases are forced. Reversal follows from invariance under a half-turn and holds for either overall sign of $\Phi$. The permutation phase has this status when the exchanged angular momenta are equal. If $j_1=j_2$, the exchange maps the product space to itself and both sides of the relation contain the same array, so its overall sign cancels:

$$
W(j_1j_1j_3;m_2m_1m_3)=(-1)^{2j_1+j_3}\,W(j_1j_1j_3;m_1m_2m_3).
$$

For two spins $1/2$ this gives $-1$ for the singlet, $j_3=0$, and $+1$ for the triplet, $j_3=1$. If the three $j$'s all differ, the six column orders belong to six different ordered products, and scalarity alone leaves six independent signs. One could choose them so that every permutation gives $+1$. The phase $(-1)^J$ then expresses the convention (7), which treats equal and unequal $j$'s by one formula.

Two zeros follow for odd $J$. A symbol with two identical columns equals minus itself under their exchange, and a symbol with all $m=0$ equals minus itself under reversal.

Both derivations rely on the ladder phases (1). If the basis states are redefined by phases that depend on $m$, the coefficients acquire the inverse phases, and (10) in general acquires extra factors. Phases that depend on $j$ alone multiply the whole array by one constant and leave (10) as it stands.

## Numbers as computed

```
Ordered triples up to j=2 with one scalar: 42
Ordered triples up to j=2 with no scalar: 83
Triples with j1=j2 testing the forced exchange phase: 12
Largest error in any phase relation: 3.0e-15 (dimensionless)
Example (3/2,1,1/2): J = 3  k1,k2,k3 = [0, 1, 2]
Squared norm of bracket polynomial: 48.000000
m1 m2 m3 | polynomial amplitude | 3j | columns 1,2 swapped | m reversed
+1.5 -1.0 -0.5 | -3.464102 | -0.500000 | +0.500000 | +0.500000
+0.5 +0.0 -0.5 | +2.828427 | +0.408248 | -0.408248 | -0.408248
+0.5 -1.0 +0.5 | +2.000000 | +0.288675 | -0.288675 | -0.288675
-0.5 +1.0 -0.5 | -2.000000 | -0.288675 | +0.288675 | +0.288675
-0.5 +0.0 +0.5 | -2.828427 | -0.408248 | +0.408248 | +0.408248
-1.5 +1.0 +0.5 | +3.464102 | +0.500000 | -0.500000 | -0.500000
Spin-1 triangle: coupling A = 0.010 eV
Ground energy = -0.030000 eV
Ground energy converted = -1.102480e-03 hartree
Gap to first excited level = 0.010000 eV
Number of states in first excited level: 9
Overlap of ground state with 3j vector (absolute value) = 1.000000
Exchange signs for pairs 12, 23, 13: ['-1.000000', '-1.000000', '-1.000000']
Squared norm of bracket polynomial (1,1,1): 24.000000
m1 m2 m3 | 3j symbol (1 1 1)
+1 +0 -1 | -0.408248
+1 -1 +0 | +0.408248
+0 +1 -1 | +0.408248
+0 +0 +0 | +0.000000
+0 -1 +1 | -0.408248
-1 +1 +0 | -0.408248
-1 +0 +1 | +0.408248
```
